## How does misfit change the coherent barrier?

**Question.** A coherent precipitate in aluminium wiring metal has an assumed linear misfit $e=$ 0.1 %. I change only $e$: to zero, to the opposite sign, then to 0.5, 1 and 2 %. What happens to the nucleation barrier and the coherent solvus?

**Premises.** $e$ is the stress-free linear strain of the precipitate relative to the matrix. The matrix is infinite and stress-free far away; elasticity is linear and isotropic. The interface energy $\gamma$ is isotropic and independent of $e$. $\Delta g>0$ is the chemical driving force per nucleus volume, with $\Delta g=\Delta s_v(T_s-T)$, constant $\Delta s_v>0$ and strain-free solvus $T_s$.

**Stored energy.** Let the interface of a sphere of radius $R$ move by $cR$. The matrix displacement $cR^3/r^2$ is pure shear and stores $6\mu_m c^2$ per particle volume. The particle keeps the strain $c-e$ and stores $\tfrac92\kappa_p(e-c)^2$. Minimising the sum gives $c=3\kappa_pe/(3\kappa_p+4\mu_m)$ and

$$g_{el}=\frac{18\mu_m\kappa_pe^2}{3\kappa_p+4\mu_m}.$$

For equal moduli this becomes $2\mu e^2(1+\nu)/(1-\nu)$, which by the Bitter–Crum theorem holds for any shape. The sphere, having the least area at given volume, then costs the least work.

**Barrier and solvus.** From

$$W(r)=4\pi r^2\gamma-\tfrac43\pi r^3(\Delta g-g_{el})$$

I get, for $\Delta g>g_{el}$, the critical radius $r^*=2\gamma/(\Delta g-g_{el})$ and

$$W^*=\frac{16\pi\gamma^3}{3(\Delta g-g_{el})^2}.$$

The coherent solvus, $\Delta g=g_{el}$, lies $\Delta T=g_{el}/\Delta s_v$ below $T_s$.

**Reasoning first.** $g_{el}$ is even in $e$, so reversing the sign changes nothing. Removing the misfit lowers the barrier and raises the coherent solvus to $T_s$. Larger $|e|$ does the opposite: the three increases multiply $\Delta T$ by 25, 100 and 400. The barrier diverges as $|e|$ approaches, from below,

$$e_c=\sqrt{\frac{\Delta g(1-\nu)}{2\mu(1+\nu)}}.$$

**Now the numbers.** For aluminium I take $C_{11}=$ 106.75, $C_{12}=$ 60.41 and $C_{44}=$ 28.34 GPa (room temperature, listed by D. N. Blaschke). My isotropic model uses the Voigt averages $\kappa=(C_{11}+2C_{12})/3=$ 75.9 GPa and $\mu=(C_{11}-C_{12}+3C_{44})/5=$ 26.3 GPa, so $\nu=(3\kappa-2\mu)/(6\kappa+2\mu)=$ 0.345. I assume these moduli for both phases at all model temperatures.

I also assume $\gamma=$ 0.02 J m⁻², $\Delta s_v=$ 0.5 MJ m⁻³ K⁻¹ and $T_s=$ 500 K. At $T=$ 450 K, $\Delta g=$ 25.0 MJ m⁻³.

| $e$ (%) | $g_{el}$ (MJ m⁻³) | $\Delta T$ (K) | $W^*$ (eV) | $W^*$ / starting $W^*$ |
|---|---|---|---|---|
| 0.1 (start) | 0.108 | 0.216 | 1.35 | 1 |
| 0 | 0 | 0 | 1.34 | 0.991 |
| −0.1 | 0.108 | 0.216 | 1.35 | 1.00 |
| 0.5 | 2.70 | 5.39 | 1.68 | 1.25 |
| 1 | 10.8 | 21.6 | 4.14 | 3.07 |
| 2 | 43.1 | 86.3 | none | none |

The last change crosses $e_c=$ 1.52 %. Its coherent solvus is at 414 K, below $T$. Both terms of $W(r)$ are then positive, so $W$ rises with $r$ throughout and no coherent critical nucleus exists in this model.